# Passive oscillator fits and Kramers-Kronig tests for infrared gate dielectrics: a program that tests the result

```python
"""
Result under test: an infrared permittivity fitted by
  eps(E) = eps_inf + sum_j S_j E_j^2 / (E_j^2 - E^2 - i g_j E)
with eps_inf >= 1, S_j >= 0, g_j > 0 is causal and passive (Im eps >= 0, E > 0).
Causality alone does not give passivity. Measured data are tested for
Kramers-Kronig (KK) consistency by a convex fit and by a band-limited transform.
Symbols: E photon energy (meV), E_j mode energy (meV), g_j damping (meV),
S_j strength, eps_s permittivity of the semiconductor beside the film.
The data are synthetic: known parameters plus seeded Gaussian noise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares, nnls


def unit_oscillator(E, centre, width):
    return centre**2 / (centre**2 - E**2 - 1j * width * E)


def permittivity(E, eps_inf, strengths, centres, widths):
    total = eps_inf + 0j * E
    for s, c, g in zip(strengths, centres, widths):
        total = total + s * unit_oscillator(E, c, g)
    return total


def basis_functions(E, centres, widths):
    columns = [np.ones_like(E) + 0j]
    columns += [unit_oscillator(E, c, g) for c, g in zip(centres, widths)]
    return np.array(columns).T


def kk_real_part(imag_function, E):
    """KK integral with the pole subtracted, on a logarithmic grid."""
    step = 0.001
    t = (np.arange(-20000, 20000) + 0.5) * step
    nu = E * np.exp(t)
    top = nu * imag_function(nu) - E * imag_function(E)
    return 2 / np.pi * step * np.sum(top / (nu**2 - E**2) * nu)


# ---------- model film and synthetic measurement ----------
true_inf = 4.8
true_S = np.array([9.0, 6.0, 1.0])
true_E = np.array([30.0, 50.0, 75.0])
true_g = np.array([12.0, 14.0, 16.0])
eps_s = 11.7
sigma = 0.1
E = np.arange(15.0, 110.01, 0.5)
rng = np.random.default_rng(7)
noise = sigma * (rng.standard_normal(E.size) + 1j * rng.standard_normal(E.size))
data = permittivity(E, true_inf, true_S, true_E, true_g) + noise
n_data = 2 * E.size

# ---------- causality is not passivity: two modes at one energy ----------
pair_E, pair_g1, pair_g2 = 50.0, 10.0, 20.0


def pair_imag(energy, second_strength):
    return permittivity(energy, 0.0, [1.0, second_strength],
                        [pair_E, pair_E], [pair_g1, pair_g2]).imag


wide = np.geomspace(1e-2, 1e5, 20001)
ratio = (unit_oscillator(wide, pair_E, pair_g1).imag
         / unit_oscillator(wide, pair_E, pair_g2).imag)
threshold = -ratio.min()
assert abs(threshold + min(pair_g1 / pair_g2, pair_g2 / pair_g1)) < 1e-5
assert pair_imag(wide, -0.2).min() > 0


def squared_denominator(width):
    return np.array([1.0, width**2 - 2 * pair_E**2, pair_E**4])


gain_S = -0.6
sign_polynomial = pair_E**2 * (pair_g1 * squared_denominator(pair_g2)
                               + gain_S * pair_g2 * squared_denominator(pair_g1))
edges = np.sqrt(np.sort(np.roots(sign_polynomial).real))
assert pair_imag(0.99 * edges[0], gain_S) < 0 < pair_imag(1.01 * edges[0], gain_S)
assert pair_imag(1.01 * edges[1], gain_S) < 0 < pair_imag(0.99 * edges[1], gain_S)
for energy in (20.0, 45.0, 90.0):
    direct = permittivity(energy, 0.0, [1.0, gain_S], [pair_E] * 2,
                          [pair_g1, pair_g2]).real
    assert abs(kk_real_part(lambda x: pair_imag(x, gain_S), energy) - direct) < 1e-5
    film = permittivity(energy, true_inf, true_S, true_E, true_g).real
    film_kk = true_inf + kk_real_part(
        lambda x: permittivity(x, true_inf, true_S, true_E, true_g).imag, energy)
    assert abs(film_kk - film) < 1e-4

# ---------- a wide oscillator is a positive mixture of narrow ones ----------
narrow = 6.0
t = np.arange(-12, 20, 0.001)
c = np.exp(t)
for E0, g0 in zip(true_E, true_g):
    E1 = np.sqrt(E0**2 - g0**2 / 4)
    w = (g0 - narrow) / 2
    weight = c / E1 * w / np.pi * (1 / ((c - E1)**2 + w**2) - 1 / ((c + E1)**2 + w**2))
    assert weight.min() >= 0
    for energy in (10.0, 40.0, 100.0):
        kernel = 1 / (c**2 + narrow**2 / 4 - energy**2 - 1j * narrow * energy)
        mixture = E0**2 * np.sum(weight * kernel * c) * 0.001
        assert abs(mixture - unit_oscillator(energy, E0, g0)) < 1e-5


# ---------- fit: non-negative amplitudes inside, energies and widths outside ----------
def stacked_system(basis, values):
    matrix = np.vstack([basis.real, basis.imag]) / sigma
    target = np.concatenate([values.real - 1, values.imag]) / sigma
    return matrix, target


def passive_amplitudes(basis, values):
    matrix, target = stacked_system(basis, values)
    amplitudes = nnls(matrix, target, maxiter=5000)[0]
    return amplitudes, matrix @ amplitudes - target


def refine(centres, widths, values):
    n = len(centres)
    lower = np.log(np.r_[np.full(n, 5.0), np.full(n, 2.0)])
    upper = np.log(np.r_[np.full(n, 200.0), np.full(n, 80.0)])

    def residual(p):
        basis = basis_functions(E, np.exp(p[:n]), np.exp(p[n:]))
        return passive_amplitudes(basis, values)[1]

    start = np.clip(np.log(np.r_[centres, widths]), lower + 1e-6, upper - 1e-6)
    found = least_squares(residual, start, bounds=(lower, upper),
                          diff_step=1e-6, max_nfev=150)
    return np.exp(found.x[:n]), np.exp(found.x[n:])


def grow_fit(values, n_max):
    centres, widths, history = np.array([]), np.array([]), []
    for _ in range(n_max):
        best = None
        for new_c in np.arange(10.0, 141.0, 5.0):
            for new_g in (6.0, 12.0, 24.0):
                trial = basis_functions(E, np.r_[centres, new_c], np.r_[widths, new_g])
                misfit = np.sum(passive_amplitudes(trial, values)[1]**2)
                if best is None or misfit < best[0]:
                    best = (misfit, new_c, new_g)
        centres, widths = refine(np.r_[centres, best[1]], np.r_[widths, best[2]], values)
        amp, res = passive_amplitudes(basis_functions(E, centres, widths), values)
        history.append((np.sum(res**2), amp[0] + 1, amp[1:], centres, widths))
    return history


history = grow_fit(data, 4)
scores = [h[0] + (3 * (k + 1) + 1) * np.log(n_data) for k, h in enumerate(history)]
chosen = int(np.argmin(scores)) + 1
assert chosen == 3
chi2, fit_inf, fit_S, fit_E, fit_g = history[chosen - 1]
order = np.argsort(fit_E)
fit_S, fit_E, fit_g = fit_S[order], fit_E[order], fit_g[order]
assert 0.75 < chi2 / (n_data - 10) < 1.3


def packed_model(p):
    value = permittivity(E, p[0], p[1:4], p[4:7], p[7:10])
    return np.r_[value.real, value.imag] / sigma


fit_p = np.r_[fit_inf, fit_S, fit_E, fit_g]
true_p = np.r_[true_inf, true_S, true_E, true_g]
jacobian = np.array([(packed_model(fit_p + d) - packed_model(fit_p - d)) / 2e-4
                     for d in 1e-4 * np.eye(10)]).T
covariance = np.linalg.inv(jacobian.T @ jacobian)
errors = np.sqrt(np.diag(covariance))
largest_pull = np.max(np.abs(fit_p - true_p) / errors)
assert largest_pull < 4.5

# ---------- convex dictionary fit, with and without the sign constraint ----------
# The free fit also drops the bound eps_inf >= 1, and lstsq discards small singular
# values, so the free-sign misfit and gain depend on its rounding cutoff.
dict_E = np.arange(5.0, 160.1, 2.5)
dict_g = np.full(dict_E.size, narrow)
dictionary = basis_functions(E, dict_E, dict_g)
dict_amp, dict_res = passive_amplitudes(dictionary, data)
matrix, target = stacked_system(dictionary, data)
gradient = matrix.T @ dict_res
scale = np.max(np.abs(matrix.T @ target))
assert gradient.min() > -1e-6 * scale
assert np.max(np.abs(gradient[dict_amp > 0])) < 1e-6 * scale
dict_chi = np.sum(dict_res**2) / n_data
assert dict_chi < 1.2
free_amp = np.linalg.lstsq(matrix, target, rcond=None)[0]
free_chi = np.sum((matrix @ free_amp - target)**2) / n_data
survey = np.arange(1.0, 300.0, 0.25)
free_eps = 1 + basis_functions(survey, dict_E, dict_g) @ free_amp
worst = np.argmin(free_eps.imag)
assert free_eps.imag[worst] < 0


# ---------- band-limited KK transform of piecewise linear data ----------
def band_transform(grid):
    mid = (grid[1:] + grid[:-1]) / 2
    transform = np.zeros((mid.size, grid.size))
    h = np.diff(grid)
    for pole in (mid[:, None], -mid[:, None]):
        log_term = np.log(np.abs((grid[1:] - pole) / (grid[:-1] - pole)))
        transform[:, :-1] += ((grid[1:] - pole) / h * log_term - 1) / np.pi
        transform[:, 1:] += ((pole - grid[:-1]) / h * log_term + 1) / np.pi
    return mid, transform


fine = np.linspace(15, 110, 951)
fine_mid, fine_K = band_transform(fine)
fine_eps = permittivity(fine, true_inf, true_S, true_E, true_g)
fine_B = (fine_eps.real[1:] + fine_eps.real[:-1]) / 2 - fine_K @ fine_eps.imag
for k in (100, 450, 850):
    def outside(nu, x=fine_mid[k]):
        im = permittivity(nu, true_inf, true_S, true_E, true_g).imag
        return 2 / np.pi * nu * im / (nu**2 - x**2)
    remainder = true_inf + quad(outside, 0, 15)[0] + quad(outside, 110, np.inf)[0]
    assert abs(fine_B[k] - remainder) < 0.01
assert np.all(np.diff(fine_B[25::50]) > 0)

mid, K = band_transform(E)
average = (np.eye(E.size)[1:] + np.eye(E.size)[:-1]) / 2


def rise_of_B(low, high, factor):
    """Rise of B between two windows, its noise, and the rise of the transform."""
    in_low = (mid > low[0]) & (mid < low[1])
    in_high = (mid > high[0]) & (mid < high[1])
    contrast = in_high / in_high.sum() - in_low / in_low.sum()
    rise = contrast @ (average @ data.real - factor * K @ data.imag)
    noise_sd = sigma * np.hypot(np.linalg.norm(contrast @ average),
                                factor * np.linalg.norm(contrast @ K))
    return rise, noise_sd, contrast @ K @ data.imag


upper_pair = ((55, 65), (90, 100))
lower_pair = ((20, 26), (50, 56))
good_up = rise_of_B(*upper_pair, 1.0)
good_low = rise_of_B(*lower_pair, 1.0)
bad_up = rise_of_B(*upper_pair, 1.2)
bad_low = rise_of_B(*lower_pair, 0.8)
assert good_up[0] > -3 * good_up[1] and good_low[0] > -3 * good_low[1]
assert bad_up[0] < -3 * bad_up[1] and bad_low[0] < -3 * bad_low[1]
detectable = (good_up[0] + 3 * good_up[1]) / good_up[2]
bad_chi = []
for factor in (1.2, 0.8):
    altered = data.real + 1j * factor * data.imag
    bad_chi.append(np.sum(passive_amplitudes(dictionary, altered)[1]**2) / n_data)
assert min(bad_chi) > 3


# ---------- interface loss and remote coupling ----------
def coupling(eps_inf, eps_static):
    return 1 / (eps_inf + eps_s) - 1 / (eps_static + eps_s)


fit_static = fit_inf + fit_S.sum()
fit_coupling = coupling(fit_inf, fit_static)
true_coupling = coupling(true_inf, true_inf + true_S.sum())
static_slope = np.r_[np.ones(4), np.zeros(6)]
static_error = np.sqrt(static_slope @ covariance @ static_slope)
slope = static_slope / (fit_static + eps_s)**2
slope[0] -= 1 / (fit_inf + eps_s)**2
coupling_error = np.sqrt(slope @ covariance @ slope)
log_E = np.arange(-15, 25, 0.001)
loss = (-1 / (permittivity(np.exp(log_E), fit_inf, fit_S, fit_E, fit_g) + eps_s)).imag
loss_integral = 2 / np.pi * np.sum(loss) * 0.001
assert abs(loss_integral / fit_coupling - 1) < 1e-5
peak_grid = np.arange(5, 150, 0.01)
peak_loss = (-1 / (permittivity(peak_grid, fit_inf, fit_S, fit_E, fit_g) + eps_s)).imag
is_peak = (peak_loss[1:-1] > peak_loss[:-2]) & (peak_loss[1:-1] > peak_loss[2:])
peaks, heights = peak_grid[1:-1][is_peak], peak_loss[1:-1][is_peak]
main_peak = peaks[np.argmax(heights)]
meV = 1e-3 * const.e
main_wavenumber = main_peak * meV / (const.h * const.c) / 100

# ---------- sizes of neglected effects ----------
spread = 3.0
nodes, node_weights = np.polynomial.hermite_e.hermegauss(15)
node_weights = node_weights / node_weights.sum()
broad = sum(wt * permittivity(E, true_inf, true_S, true_E + spread * x, true_g)
            for x, wt in zip(nodes, node_weights)) + noise
broad_fit = grow_fit(broad, 3)[-1]
broad_coupling = coupling(broad_fit[1], broad_fit[1] + broad_fit[2].sum())
broad_dict_chi = np.sum(passive_amplitudes(dictionary, broad)[1]**2) / n_data
assert broad_dict_chi < 1.2
temperature, mass = 300.0, 0.19 * const.m_e
q = np.sqrt(2 * mass * const.k * temperature) / const.hbar
interlayer, thickness, sheet_density = 0.5e-9, 3e-9, 1e17
electronic_energy = 10e3
dispersion = (true_inf - 1) * (E[-1] / electronic_energy)**2
plasmon = const.hbar * np.sqrt(sheet_density * const.e**2 * q / (
    mass * const.epsilon_0 * (eps_s + true_inf))) / meV


def row(values, digits=3):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print(f"Band: {E[0]:.0f} to {E[-1]:.0f} meV, step {E[1]-E[0]:.1f} meV, {n_data} real data")
print(f"Noise per part of eps: {sigma:.2f}; semiconductor eps_s: {eps_s:.1f}")
print(f"True eps_inf: {true_inf:.2f}; true strengths: {row(true_S, 1)}")
print(f"True mode energies (meV): {row(true_E, 1)}; dampings (meV): {row(true_g, 1)}")
print(f"Pair at {pair_E:.0f} meV, dampings {pair_g1:.0f} and {pair_g2:.0f} meV, S1 = 1")
print(f"Pair: lowest passive S2: {threshold:.4f}")
print(f"Pair with S2 = {gain_S:.1f}: absorbs only from {edges[0]:.2f} to {edges[1]:.2f} meV")
print(f"Chi2 for 1, 2, 3, 4 oscillators: {row([h[0] for h in history], 1)}")
print(f"Chi2 + p ln M for 1, 2, 3, 4 oscillators: {row(scores, 1)}")
print(f"Chosen number of oscillators: {chosen}")
print(f"Chi2 per degree of freedom: {chi2/(n_data-10):.3f}")
print(f"Fitted eps_inf: {fit_inf:.3f} +/- {errors[0]:.3f}")
for j in range(3):
    print(f"Mode {j+1}: S = {fit_S[j]:.3f} +/- {errors[1+j]:.3f}, "
          f"E = {fit_E[j]:.3f} +/- {errors[4+j]:.3f} meV, "
          f"g = {fit_g[j]:.3f} +/- {errors[7+j]:.3f} meV")
print(f"Largest deviation from truth: {largest_pull:.2f} standard errors")
print(f"Dictionary: {dict_E.size} modes, {dict_E[0]:.0f} to {dict_E[-1]:.0f} meV, "
      f"step {dict_E[1]-dict_E[0]:.1f} meV, damping {narrow:.0f} meV")
print(f"Dictionary, S >= 0: chi2 per datum {dict_chi:.3f}, "
      f"positive modes {np.sum(dict_amp[1:] > 0)}")
print(f"Dictionary, free sign: chi2 per datum {free_chi:.3f}")
print(f"Free sign, default lstsq cutoff: lowest Im eps {free_eps.imag[worst]:.3g} at {survey[worst]:.2f} meV")
print(f"Windows U: {upper_pair} meV; windows L: {lower_pair} meV")
print(f"Rise of B, good data, U: {good_up[0]:.3f} +/- {good_up[1]:.3f}")
print(f"Rise of B, good data, L: {good_low[0]:.3f} +/- {good_low[1]:.3f}")
print(f"Rise of B, Im eps x 1.2, U: {bad_up[0]:.3f} +/- {bad_up[1]:.3f}")
print(f"Rise of B, Im eps x 0.8, L: {bad_low[0]:.3f} +/- {bad_low[1]:.3f}")
print(f"Overscale of Im eps detectable in U at about 3 sigma: {100*detectable:.1f} %")
print(f"Dictionary chi2 per datum, Im eps x 1.2 and x 0.8: {row(bad_chi, 2)}")
print(f"Static permittivity: {fit_static:.3f} +/- {static_error:.3f}, "
      f"true {true_inf+true_S.sum():.3f}")
print(f"Remote coupling: {fit_coupling:.5f} +/- {coupling_error:.5f}, "
      f"true {true_coupling:.5f}")
print(f"Remote coupling from loss integral: {loss_integral:.5f}")
print(f"Interface-loss peaks (meV): {row(peaks, 2)}; heights: {row(heights, 5)}")
print(f"Strongest loss peak: {main_peak:.2f} meV = {main_wavenumber:.1f} cm^-1")
print(f"Gaussian mode spread: {spread:.1f} meV; three-mode chi2 per degree of freedom: "
      f"{broad_fit[0]/(n_data-10):.3f}")
print(f"Same spread: dictionary chi2 per datum {broad_dict_chi:.3f}")
print(f"Same spread: coupling error {100*(broad_coupling/true_coupling-1):.2f} %")
print(f"Electronic resonance {electronic_energy/1e3:.0f} eV: "
      f"change of eps at band top {dispersion:.2e}")
print(f"Thermal wavevector at {temperature:.0f} K, mass 0.19 m_e: {q*1e-9:.3f} nm^-1")
print(f"Interlayer {interlayer*1e9:.1f} nm: factor exp(-2qt) = {np.exp(-2*q*interlayer):.3f}")
print(f"Film {thickness*1e9:.1f} nm: factor exp(-2qd) = {np.exp(-2*q*thickness):.3f}")
print(f"Channel plasmon, long-wavelength thin-sheet estimate at {sheet_density*1e-4:.0e} cm^-2: {plasmon:.1f} meV")
print("all assertions hold")
```

Running it gives:

```
Band: 15 to 110 meV, step 0.5 meV, 382 real data
Noise per part of eps: 0.10; semiconductor eps_s: 11.7
True eps_inf: 4.80; true strengths: 9.0, 6.0, 1.0
True mode energies (meV): 30.0, 50.0, 75.0; dampings (meV): 12.0, 14.0, 16.0
Pair at 50 meV, dampings 10 and 20 meV, S1 = 1
Pair: lowest passive S2: -0.5000
Pair with S2 = -0.6: absorbs only from 34.68 to 72.09 meV
Chi2 for 1, 2, 3, 4 oscillators: 421788.3, 70537.2, 310.0, 307.4
Chi2 + p ln M for 1, 2, 3, 4 oscillators: 421812.1, 70578.8, 369.5, 384.7
Chosen number of oscillators: 3
Chi2 per degree of freedom: 0.833
Fitted eps_inf: 4.783 +/- 0.008
Mode 1: S = 9.009 +/- 0.015, E = 29.999 +/- 0.007 meV, g = 12.045 +/- 0.025 meV
Mode 2: S = 5.982 +/- 0.012, E = 50.003 +/- 0.008 meV, g = 13.965 +/- 0.031 meV
Mode 3: S = 1.008 +/- 0.007, E = 74.954 +/- 0.036 meV, g = 16.094 +/- 0.125 meV
Largest deviation from truth: 2.26 standard errors
Dictionary: 63 modes, 5 to 160 meV, step 2.5 meV, damping 6 meV
Dictionary, S >= 0: chi2 per datum 0.767, positive modes 40
Dictionary, free sign: chi2 per datum 0.750
Free sign, default lstsq cutoff: lowest Im eps -1.4e+09 at 142.75 meV
Windows U: ((55, 65), (90, 100)) meV; windows L: ((20, 26), (50, 56)) meV
Rise of B, good data, U: 0.133 +/- 0.044
Rise of B, good data, L: 0.315 +/- 0.057
Rise of B, Im eps x 1.2, U: -0.717 +/- 0.049
Rise of B, Im eps x 0.8, L: -5.826 +/- 0.051
Overscale of Im eps detectable in U at about 3 sigma: 6.3 %
Dictionary chi2 per datum, Im eps x 1.2 and x 0.8: 38.00, 96.00
Static permittivity: 20.782 +/- 0.014, true 20.800
Remote coupling: 0.02988 +/- 0.00002, true 0.02984
Remote coupling from loss integral: 0.02988
Interface-loss peaks (meV): 34.31, 58.44, 77.14; heights: 0.02672, 0.07022, 0.04435
Strongest loss peak: 58.44 meV = 471.4 cm^-1
Gaussian mode spread: 3.0 meV; three-mode chi2 per degree of freedom: 2.854
Same spread: dictionary chi2 per datum 0.745
Same spread: coupling error 1.64 %
Electronic resonance 10 eV: change of eps at band top 4.60e-04
Thermal wavevector at 300 K, mass 0.19 m_e: 0.359 nm^-1
Interlayer 0.5 nm: factor exp(-2qt) = 0.698
Film 3.0 nm: factor exp(-2qd) = 0.116
Channel plasmon, long-wavelength thin-sheet estimate at 1e+13 cm^-2: 125.7 meV
all assertions hold
```
